# Minimum backscattering yield of silicon along the 110 axis: a program that tests the result

```python
# Result under test: the minimum backscattering yield of an aligned beam,
#   chi = N d pi (2 u1^2 + a^2),
# is near two percent for silicon along 110.
# N: atomic density, d: atom spacing on a row, u1: rms displacement in one
# direction, a: screening length. Lengths in angstrom, energies in eV.
# The thermal part follows from conserved transverse energy if the ions are also
# in transverse equilibrium; a^2 is a closure assumption, judged here by a
# collision-by-collision simulation.
import numpy as np
from scipy import constants as const
from scipy.special import k0, k1, i0e

u1 = 0.075
a = 0.157
z_ion, z_atom = 2, 14
energy = 1.0e6
a0 = const.physical_constants["lattice parameter of silicon"][0] * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
strength = z_ion * z_atom * coulomb

# Derived estimates
density = 8 / a0**3
d = a0 / np.sqrt(2)
area_per_row = 1 / (density * d)
chi_thermal = density * d * np.pi * 2 * u1**2
chi_screen = density * d * np.pi * a**2
chi_estimate = chi_thermal + chi_screen
chi_disc = density * d * np.pi * (
    a**2 + 2 * u1**2 * np.exp(-a**2 / (2 * u1**2)))

# Screening length of the Firsov formula for helium on silicon
firsov = (9 * np.pi**2 / 128)**(1 / 3) * bohr / (
    np.sqrt(z_ion) + np.sqrt(z_atom))**(2 / 3)
assert abs(firsov - a) < 0.001

# Fold the diamond structure along 110; integer coordinates in units a0/4.
# The projected cell has sides d (along 1-10) and a0 (along 001).
fcc = [(0, 0, 0), (2, 2, 0), (2, 0, 2), (0, 2, 2)]
atoms = fcc + [(i + 1, j + 1, k + 1) for i, j, k in fcc]
folded = sorted({((i - j) % 4, k % 4, (i + j) % 4) for i, j, k in atoms})
row_places = {(p, q) for p, q, _ in folded}
assert len(row_places) == len(folded)  # one atom per length d on every row
assert abs(d * a0 / len(row_places) / area_per_row - 1) < 1e-10
rows = [(p * d / 4, q * a0 / 4) for p, q, _ in folded]
heights = sorted({h for _, _, h in folded})
layers = [[(p * d / 4, q * a0 / 4) for p, q, h in folded if h == height]
          for height in heights]
assert heights == [0, 2] and all(len(layer) == 2 for layer in layers)

# Moliere screening function: sum of weight * exp(-rate * r / a)
weights = (0.10, 0.55, 0.35)
rates = (6.0, 1.2, 0.3)


def nearest_image(x, y, row):
    dx = x - row[0]
    dy = y - row[1]
    return dx - d * np.rint(dx / d), dy - a0 * np.rint(dy / a0)


# Equilibrium average over the true projected cell
nx, ny = 384, 544
gx, gy = np.meshgrid((np.arange(nx) + 0.5) * d / nx,
                     (np.arange(ny) + 0.5) * a0 / ny, indexing="ij")
potential = np.zeros_like(gx)
thermal_hits = np.zeros_like(gx)
ring_hits = np.zeros_like(gx)
row_distance = np.full_like(gx, np.inf)
for row in rows:
    r = np.hypot(*nearest_image(gx, gy, row))
    row_distance = np.minimum(row_distance, r)
    for w, b in zip(weights, rates):
        potential += 2 * strength / d * w * k0(b * r / a)
    norm = area_per_row / (2 * np.pi * u1**2)
    thermal_hits += norm * np.exp(-r**2 / (2 * u1**2))
    # Gaussian convolved with a ring of radius a
    ring_hits += norm * np.exp(-(r - a)**2 / (2 * u1**2)) * i0e(r * a / u1**2)
assert abs(thermal_hits.mean() - 1) < 1e-3
assert abs(ring_hits.mean() - 1) < 1e-3
order = np.argsort(potential.ravel())


def hit_rate_by_entry(hits):
    """Mean hit rate over the accessible area, for each entry point."""
    h = hits.ravel()[order]
    return (np.cumsum(h) - h / 2) / (np.arange(h.size) + 0.5)


thermal_rate = hit_rate_by_entry(thermal_hits)
grid_thermal = thermal_rate.mean()
grid_ring = hit_rate_by_entry(ring_hits).mean()
inside = row_distance.ravel()[order] < a
grid_disc = np.where(inside, 1.0, thermal_rate).mean()
# Tolerances cover the neglected loss of accessible area and the grid
assert abs(grid_thermal / chi_thermal - 1) < 0.03
assert abs(grid_ring / chi_estimate - 1) < 0.05
assert abs(grid_disc / chi_disc - 1) < 0.05

# Simulation with impulsive deflections by discrete atoms
step = 5e-5
table_r = (np.arange(90000) + 0.5) * step
angle = strength / (energy * a) * sum(
    w * b * k1(b * table_r / a) for w, b in zip(weights, rates))
angle_over_r = angle / table_r
n_ions, n_layers, first = 30000, 600, 100


def simulate(vibrating, seed):
    rng = np.random.default_rng(seed)
    x = rng.random(n_ions) * d
    y = rng.random(n_ions) * a0
    slope_x = np.zeros(n_ions)
    slope_y = np.zeros(n_ions)
    per_ion = np.zeros(n_ions)
    per_layer = np.zeros(n_layers)
    norm = (d * a0 / 2) / (2 * np.pi * u1**2)  # random beam gives 1
    for n in range(n_layers):
        hit = np.zeros(n_ions)
        for row in layers[n % 2]:
            dx, dy = nearest_image(x, y, row)
            hit += norm * np.exp(-(dx * dx + dy * dy) / (2 * u1**2))
            if vibrating:
                dx = dx - u1 * rng.standard_normal(n_ions)
                dy = dy - u1 * rng.standard_normal(n_ions)
            index = (np.sqrt(dx * dx + dy * dy) / step).astype(np.int64)
            kick = angle_over_r[np.minimum(index, table_r.size - 1)]
            slope_x += kick * dx
            slope_y += kick * dy
        per_layer[n] = hit.mean()
        if n >= first:
            per_ion += hit / (n_layers - first)
        x += slope_x * d / 2
        y += slope_y * d / 2
    return per_ion.mean(), per_ion.std() / np.sqrt(n_ions), per_layer


sim, sim_err, profile = simulate(True, 11)
frozen, frozen_err, _ = simulate(False, 12)
middle = (first + n_layers) // 2
shallow = profile[first:middle].mean()
deep = profile[middle:].mean()
assert abs(profile[0] - 1) < 0.3  # uniform entry: no shadowing, noisy mean
# The closure is a rule of thumb, so agreement to 40 percent is asked for
assert abs(sim / chi_estimate - 1) < 0.4
assert sim - frozen > 3 * np.hypot(sim_err, frozen_err)

print(f"rms displacement in one direction u1: {u1:.3f} angstrom")
print(f"screening length a: {a:.3f} angstrom")
print(f"Firsov screening length, He on Si: {firsov:.4f} angstrom")
print(f"silicon lattice constant: {a0:.4f} angstrom")
print(f"atomic density N: {density:.5f} per cubic angstrom")
print(f"atom spacing on a 110 row d: {d:.4f} angstrom")
print(f"rows per area N d: {density * d:.5f} per square angstrom")
print(f"area per row: {area_per_row:.4f} square angstrom")
print(f"2 u1^2: {2 * u1**2:.6f} square angstrom")
print(f"a^2: {a**2:.6f} square angstrom")
print(f"2 u1^2 + a^2: {2 * u1**2 + a**2:.6f} square angstrom")
print(f"effective hit area: {np.pi * (2*u1**2 + a**2):.5f} square angstrom")
print(f"thermal term: {100 * chi_thermal:.3f} percent")
print(f"screening term: {100 * chi_screen:.3f} percent")
print(f"estimated minimum yield: {100 * chi_estimate:.3f} percent")
print(f"estimated minimum yield as fraction: {chi_estimate:.5f}")
print(f"a^2 / (2 u1^2): {a**2 / (2 * u1**2):.4f}")
print(f"disc alternative: {100 * chi_disc:.3f} percent")
print(f"grid average, thermal hits: {100 * grid_thermal:.3f} percent")
print(f"grid average, ring-smeared hits: {100 * grid_ring:.3f} percent")
print(f"grid average, disc rule: {100 * grid_disc:.3f} percent")
print(f"simulated helium energy: {energy / 1e6:.1f} MeV")
print(f"simulated ions per run: {n_ions}")
print(f"averaging starts at depth: {first * d / 2:.0f} angstrom")
print(f"averaging ends at depth: {n_layers * d / 2:.0f} angstrom")
print(f"simulated yield, vibrating atoms: {100 * sim:.2f} percent")
print(f"its standard error: {100 * sim_err:.2f} percent (absolute)")
print(f"simulated yield, shallow half: {100 * shallow:.2f} percent")
print(f"simulated yield, deep half: {100 * deep:.2f} percent")
print(f"simulated yield, frozen deflectors: {100 * frozen:.2f} percent")
print(f"its standard error: {100 * frozen_err:.2f} percent (absolute)")
print(f"estimate / simulated yield: {chi_estimate / sim:.2f}")
print("no test failed")
```

Output:

```
rms displacement in one direction u1: 0.075 angstrom
screening length a: 0.157 angstrom
Firsov screening length, He on Si: 0.1570 angstrom
silicon lattice constant: 5.4310 angstrom
atomic density N: 0.04994 per cubic angstrom
atom spacing on a 110 row d: 3.8403 angstrom
rows per area N d: 0.19178 per square angstrom
area per row: 5.2142 square angstrom
2 u1^2: 0.011250 square angstrom
a^2: 0.024649 square angstrom
2 u1^2 + a^2: 0.035899 square angstrom
effective hit area: 0.11278 square angstrom
thermal term: 0.678 percent
screening term: 1.485 percent
estimated minimum yield: 2.163 percent
estimated minimum yield as fraction: 0.02163
a^2 / (2 u1^2): 2.1910
disc alternative: 1.561 percent
grid average, thermal hits: 0.683 percent
grid average, ring-smeared hits: 2.205 percent
grid average, disc rule: 1.577 percent
simulated helium energy: 1.0 MeV
simulated ions per run: 30000
averaging starts at depth: 192 angstrom
averaging ends at depth: 1152 angstrom
simulated yield, vibrating atoms: 1.69 percent
its standard error: 0.11 percent (absolute)
simulated yield, shallow half: 1.64 percent
simulated yield, deep half: 1.73 percent
simulated yield, frozen deflectors: 1.19 percent
its standard error: 0.08 percent (absolute)
estimate / simulated yield: 1.28
no test failed
```
